# Elliott spin-flip overlap of Kane conduction states: verification in Python

```python
"""Elliott spin-flip overlap of conduction states in the eight-band Kane model.

Result under test, for small k and k':
    <u_k'|u_k> = m0 + i lam sigma.(k x k'),
    lam = (P^2/3) [1/Eg^2 - 1/(Eg+Delta)^2].
Eg: gap; Delta: spin-orbit splitting of the valence edge; P: Kane coupling,
<S|H|X_j> = i P k_j; sigma: Pauli matrices. Each doublet is labelled so that
its S part is a positive number times a pure spinor. The overlaps are found by
diagonalizing the 8x8 matrix, the formulas by eliminating the valence states.
Units: eV and nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

I2 = np.eye(2)
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
EPS = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[a, b, c], EPS[a, c, b] = 1.0, -1.0
L_DOT_SIGMA = sum(np.kron(-1j * EPS[a], SIGMA[a]) for a in range(3))
Z = np.array([0.0, 0.0, 1.0])

# Rough typical inputs, regime of n-type InSb at liquid-nitrogen temperature
gap, split, kane_energy = 0.24, 0.80, 23.0
density_cm3, mobility_cm2, temperature = 1e16, 1e5, 77.0
cubic_gamma = 0.5                 # inversion-asymmetry constant, eV nm^3
cell = 0.65                       # lattice constant, nm
remote_kane, remote_far, remote_split = 5.0, 3.3, 0.4

hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
P = np.sqrt(kane_energy * hb2m)
kT = const.k * temperature / const.e
kF = (3 * np.pi**2 * density_cm3 * 1e-21) ** (1 / 3)


def doublet(k, eg=gap, so=split, p=P):
    """Energy and 8x2 states of the s-like doublet, S part proportional to 1."""
    h = np.zeros((8, 8), dtype=complex)
    h[:2, :2] = eg * I2
    h[2:, 2:] = so / 3 * (L_DOT_SIGMA - np.eye(6))
    h[:2, 2:] = np.kron(1j * p * np.asarray(k)[None, :], I2)
    h[2:, :2] = h[:2, 2:].conj().T
    energy, vec = np.linalg.eigh(h)
    pick = np.argsort(np.sum(abs(vec[:2]) ** 2, axis=0))[-2:]
    w = vec[:, pick] @ np.linalg.inv(vec[:2, pick])
    gram = w.conj().T @ w
    assert np.allclose(gram, gram[0, 0] * I2, atol=1e-9)
    return energy[pick].mean(), w / np.sqrt(gram[0, 0].real)


def spin_vector(m):
    """Vector w in m = m0 + i sigma.w"""
    return np.array([(np.trace(s @ m) / 2j).real for s in SIGMA])


def numeric_overlap(k2, k1, **par):
    return doublet(k2, **par)[1].conj().T @ doublet(k1, **par)[1]


def kane_root(k):
    """Conduction energy from the valence top, without the free-electron term."""
    if k == 0:
        return gap
    return brentq(lambda e: e - gap - (P * k)**2 / 3 * (2 / e + 1 / (e + split)),
                  gap, gap + P * k, xtol=1e-15, rtol=1e-14)


def s_amplitude(k, e):
    return (1 + (P * k)**2 / 3 * (2 / e**2 + 1 / (e + split)**2)) ** -0.5


def finite_k_overlap(k2, k1):
    n2, n1 = np.linalg.norm(k2), np.linalg.norm(k1)
    e2, e1 = kane_root(n2), kane_root(n1)
    heavy, soff = 1 / (e1 * e2), 1 / ((e1 + split) * (e2 + split))
    scalar = 1 + P**2 / 3 * np.dot(k1, k2) * (2 * heavy + soff)
    w = P**2 / 3 * (heavy - soff) * np.cross(k1, k2)
    return s_amplitude(n2, e2) * s_amplitude(n1, e1) * (
        scalar * I2 + 1j * np.einsum('a,aij->ij', w, SIGMA))


def shell_coefficient(k):
    """Coefficient of k x k' when |k| = |k'|, at finite k."""
    e = kane_root(k)
    return s_amplitude(k, e)**2 * P**2 / 3 * (1 / e**2 - 1 / (e + split)**2)


lam = P**2 / 3 * (1 / gap**2 - 1 / (gap + split)**2)
mu = P**2 / 9 * (1 / gap - 1 / (gap + split))**2

# Valence edges: four states at 0 and two at -Delta
edges = np.linalg.eigvalsh(split / 3 * (L_DOT_SIGMA - np.eye(6)))
assert np.allclose(edges, [-split] * 2 + [0] * 4, atol=1e-12)

# Dispersion and overlap at finite k, random directions and lengths
rng = np.random.default_rng(4)
finite_error = 0.0
for _ in range(30):
    k1, k2 = rng.normal(size=(2, 3)) * kF * rng.uniform(0.3, 3)
    assert abs(doublet(k1)[0] - kane_root(np.linalg.norm(k1))) < 1e-11
    diff = abs(numeric_overlap(k2, k1) - finite_k_overlap(k2, k1)).max()
    finite_error = max(finite_error, diff)
assert finite_error < 1e-10

# Small-k law: the relative error must fall as k^2
d1, d2 = np.array([0.6, -0.3, 0.7]), np.array([-0.2, 0.9, 0.5])
errors = []
for scale in (0.2 * kF, 0.1 * kF):
    w = spin_vector(numeric_overlap(scale * d2, scale * d1))
    law = lam * scale**2 * np.cross(d1, d2)
    errors.append(np.linalg.norm(w - law) / np.linalg.norm(law))
assert errors[1] < 0.01 and abs(errors[0] / errors[1] - 4) < 0.1

# Without spin-orbit splitting the spin part vanishes
w_zero = spin_vector(numeric_overlap(kF * d2, kF * d1, so=0.0))
assert np.linalg.norm(w_zero) < 1e-11


def sigma_z_labels(states):
    """Relabel a doublet so that the true sigma_z is diagonal in it."""
    spin = states.conj().T @ np.kron(np.eye(4), SIGMA[2]) @ states
    _, u = np.linalg.eigh(spin)
    u = u[:, ::-1]
    u = u * np.exp(-1j * np.angle(np.diag(u)))[None, :]
    return states @ u


q = 0.05 * kF
relabelled = (sigma_z_labels(doublet(q * d2)[1]).conj().T
              @ sigma_z_labels(doublet(q * d1)[1]))
w_new = spin_vector(relabelled)[:2]
extra = mu * q**2 * (d1[2] * np.cross(Z, d1) - d2[2] * np.cross(Z, d2))
w_law = (lam * q**2 * np.cross(d1, d2) + extra)[:2]
assert np.linalg.norm(w_new - w_law) < 3e-3 * np.linalg.norm(w_law)
assert np.linalg.norm(extra) > 0.03 * np.linalg.norm(w_law)


def sphere(n):
    """Directions and weights (sum 1) of a product rule on the unit sphere."""
    x, wx = np.polynomial.legendre.leggauss(n)
    phi = 2 * np.pi * (np.arange(2 * n) + 0.3) / (2 * n)
    pts = [[np.sqrt(1 - c * c) * np.cos(f), np.sqrt(1 - c * c) * np.sin(f), c]
           for c in x for f in phi]
    return np.array(pts), np.repeat(wx / 2, 2 * n) / (2 * n)


# Mean flip probability over directions, for both labellings
dirs, weights = sphere(4)
plain = [doublet(q * d)[1] for d in dirs]
turned = [sigma_z_labels(s) for s in plain]
mean_flip = []
for states in (plain, turned):
    mean_flip.append(sum(wi * wj * abs((si.conj().T @ sj)[1, 0])**2
                         for wi, si in zip(weights, states)
                         for wj, sj in zip(weights, states)))
assert abs(mean_flip[0] / (4 / 9 * lam**2 * q**4) - 1) < 5e-3
assert abs(mean_flip[1] / mean_flip[0] - 1 - 0.6 * (mu / lam)**2) < 1e-3


def spin_decay(k, n=4, field=0.0, with_overlap=True):
    """Slow spin decay rate times tau, from the density-matrix collision operator.

    Scattering is isotropic, and tau is the scattering time at unit overlap.
    At fixed mobility, small-angle scattering raises the Elliott rate and lowers
    the precession rate, so their ratio is then much smaller.
    field: cubic_gamma k^3 tau / hbar, strength of the precession term.
    """
    pts, wts = sphere(n)
    num = len(pts)
    states = [doublet(k * d)[1] for d in pts]
    op = np.zeros((4 * num, 4 * num), dtype=complex)
    for i in range(num):
        loss = np.zeros((2, 2), dtype=complex)
        for j in range(num):
            m = states[i].conj().T @ states[j] if with_overlap else I2
            op[4*i:4*i+4, 4*j:4*j+4] += wts[j] * np.kron(m, m.conj())
            loss += wts[j] * m @ m.conj().T
        x, y, z = pts[i]
        kappa = [x * (y*y - z*z), y * (z*z - x*x), z * (x*x - y*y)]
        h = field * np.einsum('a,aij->ij', kappa, SIGMA)
        op[4*i:4*i+4, 4*i:4*i+4] -= (
            0.5 * (np.kron(loss, I2) + np.kron(I2, loss.T))
            + 1j * (np.kron(h, I2) - np.kron(I2, h.T)))
    rates = np.sort(-np.linalg.eigvals(op).real)
    assert abs(rates[0]) < 1e-10      # charge is conserved
    return rates[1:4].mean()


small = 0.1 * kF
assert abs(spin_decay(small) / (8 / 9 * lam**2 * small**4) - 1) < 0.01
elliott = spin_decay(kF)
lam_F = shell_coefficient(kF)
assert abs(elliott / (8 / 9 * lam_F**2 * kF**4) - 1) < 3e-3
elliott_fine = spin_decay(kF, n=5)
mesh_shift = abs(elliott_fine / elliott - 1)
assert mesh_shift < 1e-6


# Masses, Fermi energy and scattering time.
# The mobility gives the momentum relaxation time, which is used here as tau.
# For isotropic scattering at kF the scattering time at unit overlap is about a
# tenth shorter, which would bring the Elliott lifetime down to about 2.5 ns
# and the ratio of precession rate to Elliott rate down to about 32.
def band(k):
    return kane_root(k) - gap + hb2m * k**2


edge_mass = 1 / (1 + kane_energy / 3 * (2 / gap + 1 / (gap + split)))
step = 0.01 * kF
edge_mass_num = hb2m * step**2 / (doublet([step, 0, 0])[0] - gap + hb2m * step**2)
assert abs(edge_mass_num / edge_mass - 1) < 1e-3
slope = (band(kF + 1e-4 * kF) - band(kF - 1e-4 * kF)) / (2e-4 * kF)
fermi_mass = 2 * hb2m * kF / slope
tau = mobility_cm2 * 1e-4 * fermi_mass * const.m_e / const.e
fermi_energy = band(kF)

# Precession in the cubic inversion-asymmetry field.
# The cubic law is used unchanged at kF. In a narrow gap the splitting grows more
# slowly than k^3, which can lower the precession rate at kF by about a fifth.
# The lifetime printed below is from the coarser angular mesh and is about 0.5%
# too short; finer meshes give about 76 ps.
field = cubic_gamma * kF**3 * const.e * tau / const.hbar
weak = 0.1 * field
assert abs(spin_decay(kF, field=weak, with_overlap=False)
           / (32 / 105 * weak**2) - 1) < 5e-3
precession = spin_decay(kF, field=field, with_overlap=False)
precession_fine = spin_decay(kF, n=5, field=field, with_overlap=False)
assert abs(precession_fine / precession - 1) < 0.01

# Thermal spread at fixed density, scattering time held constant
grid = (np.arange(700) + 0.5) * 7 * kF / 700
dk = grid[1] - grid[0]
energies = np.array([band(k) for k in grid])


def occupation(chem):
    return 1 / (1 + np.exp(np.clip((energies - chem) / kT, -600, 600)))


target = density_cm3 * 1e-21
chem = brentq(lambda c: np.sum(grid**2 * occupation(c)) * dk / np.pi**2 - target,
              -0.3, 0.3)
occ = occupation(chem)
window = grid**2 * occ * (1 - occ)
coef = np.array([shell_coefficient(k) for k in grid])
thermal = np.sum(window * coef**2 * grid**4) / np.sum(window) / (lam_F**2 * kF**4)

# Remote p-like shell above the conduction edge, by diagonalization
remote_w = spin_vector(numeric_overlap(
    small * d2, small * d1, eg=-remote_far, so=remote_split,
    p=np.sqrt(remote_kane * hb2m)))
cross = small**2 * np.cross(d1, d2)
remote_lam = np.dot(remote_w, cross) / np.dot(cross, cross)
vacuum = (const.hbar / (2 * const.m_e * const.c))**2 * 1e18

# Perpendicular pair: k along x, k' along z, spin axis z
flip = abs(numeric_overlap([0, 0, kF], [kF, 0, 0])[1, 0])
assert abs(flip - lam_F * kF**2) < 1e-10
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Gap Eg (input)", gap, "eV")
show("Spin-orbit splitting Delta (input)", split, "eV")
show("Kane energy (input)", kane_energy, "eV")
show("Electron density (input)", density_cm3, "cm^-3")
show("Mobility (input)", mobility_cm2, "cm2/Vs")
show("Temperature (input)", temperature, "K")
show("Kane coupling P", P, "eV nm")
show("1/Eg^2", 1 / gap**2, "eV^-2")
show("1/(Eg+Delta)^2", 1 / (gap + split)**2, "eV^-2")
show("Overlap coefficient lambda", lam, "nm^2")
show("lambda in atomic units", lam / bohr_nm**2, "bohr^2")
show("Fermi wave number kF", kF, "nm^-1")
show("Largest error of finite-k overlap formula", finite_error)
show("Small-k law, relative error at 0.2 kF", errors[0])
show("Small-k law, relative error at 0.1 kF", errors[1])
show("Spin part at Delta=0", np.linalg.norm(w_zero))
show("Flip amplitude, small-k law, k along x, k' along z", lam * kF**2)
show("Flip amplitude, diagonalization, same pair", flip)
show("Flip probability, diagonalization, same pair", flip**2)
show("Finite-k coefficient at kF", lam_F, "nm^2")
show("Finite-k coefficient / lambda", lam_F / lam)
show("Relabelling coefficient mu", mu, "nm^2")
show("mu / lambda", mu / lam)
show("Mean flip probability, sigma_z labels / pure-S labels",
     mean_flip[1] / mean_flip[0])
show("Band-edge mass", edge_mass, "electron masses")
show("Mass at kF", fermi_mass, "electron masses")
show("Fermi energy above band edge", fermi_energy * 1e3, "meV")
show("Thermal energy kT", kT * 1e3, "meV")
show("Momentum relaxation time, used as tau", tau * 1e12, "ps")
show("Elliott decay rate times tau, collision operator", elliott)
show("Elliott decay rate times tau, small-k law", 8 / 9 * lam**2 * kF**4)
show("Relative shift on finer angular mesh, Elliott", mesh_shift)
show("Elliott spin lifetime at kF, isotropic scattering, tau set to mobility time", tau / elliott * 1e9, "ns")
show("Thermal average of Elliott rate / rate at kF", thermal)
show("Cubic asymmetry constant (input)", cubic_gamma, "eV nm^3")
show("gamma kF^3", cubic_gamma * kF**3 * 1e3, "meV")
show("gamma kF^3 tau / hbar", field)
show("Precession decay rate times tau, collision operator", precession)
show("Precession decay rate times tau, weak-field law", 32 / 105 * field**2)
show("Relative shift on finer angular mesh, precession",
     abs(precession_fine / precession - 1))
show("Precession spin lifetime, isotropic scattering", tau / precession * 1e12, "ps")
show("Precession rate / Elliott rate, isotropic scattering, tau set to mobility time", precession / elliott)
show("Remote shell Kane energy (input)", remote_kane, "eV")
show("Remote j=3/2 level above conduction edge (input)", remote_far, "eV")
show("Remote shell splitting (input)", remote_split, "eV")
show("Remote shell part of lambda, p shells uncoupled", remote_lam, "nm^2")
show("Vacuum spin-orbit coefficient", vacuum, "nm^2")
show("Free-electron term at kF / Eg", hb2m * kF**2 / gap)
show("Lattice constant (input)", cell, "nm")
show("Largest momentum transfer times lattice constant", 2 * kF * cell)
print("no test failed")
```

Output:

```
Gap Eg (input): 0.24 eV
Spin-orbit splitting Delta (input): 0.8 eV
Kane energy (input): 23 eV
Electron density (input): 1e+16 cm^-3
Mobility (input): 1e+05 cm2/Vs
Temperature (input): 77 K
Kane coupling P: 0.9361 eV nm
1/Eg^2: 17.36 eV^-2
1/(Eg+Delta)^2: 0.9246 eV^-2
Overlap coefficient lambda: 4.801 nm^2
lambda in atomic units: 1715 bohr^2
Fermi wave number kF: 0.06665 nm^-1
Largest error of finite-k overlap formula: 7.145e-16
Small-k law, relative error at 0.2 kF: 0.006125
Small-k law, relative error at 0.1 kF: 0.001539
Spin part at Delta=0: 5.961e-18
Flip amplitude, small-k law, k along x, k' along z: 0.02133
Flip amplitude, diagonalization, same pair: 0.01855
Flip probability, diagonalization, same pair: 0.0003441
Finite-k coefficient at kF: 4.176 nm^2
Finite-k coefficient / lambda: 0.8698
Relabelling coefficient mu: 1 nm^2
mu / lambda: 0.2083
Mean flip probability, sigma_z labels / pure-S labels: 1.026
Band-edge mass: 0.01384 electron masses
Mass at kF: 0.01504 electron masses
Fermi energy above band edge: 11.72 meV
Thermal energy kT: 6.635 meV
Momentum relaxation time, used as tau: 0.8552 ps
Elliott decay rate times tau, collision operator: 0.0003059
Elliott decay rate times tau, small-k law: 0.0004043
Relative shift on finer angular mesh, Elliott: 3.821e-13
Elliott spin lifetime at kF, isotropic scattering, tau set to mobility time: 2.796 ns
Thermal average of Elliott rate / rate at kF: 2.124
Cubic asymmetry constant (input): 0.5 eV nm^3
gamma kF^3: 0.148 meV
gamma kF^3 tau / hbar: 0.1923
Precession decay rate times tau, collision operator: 0.01133
Precession decay rate times tau, weak-field law: 0.01128
Relative shift on finer angular mesh, precession: 0.00538
Precession spin lifetime, isotropic scattering: 75.49 ps
Precession rate / Elliott rate, isotropic scattering, tau set to mobility time: 37.04
Remote shell Kane energy (input): 5 eV
Remote j=3/2 level above conduction edge (input): 3.3 eV
Remote shell splitting (input): 0.4 eV
Remote shell part of lambda, p shells uncoupled: -0.001719 nm^2
Vacuum spin-orbit coefficient: 3.728e-08 nm^2
Free-electron term at kF / Eg: 0.0007052
Lattice constant (input): 0.65 nm
Largest momentum transfer times lattice constant: 0.08665
no test failed
```
